# A Fano factor of one third without diffusion in ballistic graphene: verification in Python

```python
"""
Result under test: a wide, short, ballistic graphene strip at neutrality between
heavily doped contacts has shot-noise Fano factor 1/3, as a diffusive metal has.
Symbols: L, W strip length and width; q transverse wave number; kappa = E/(hbar v)
in the strip; K the same quantity in the contacts; T transmission probability;
F = sum T(1-T) / sum T. Lengths are in nm and wave numbers in 1/nm unless stated.
The lattice test uses the bond length and the hopping energy as units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad


def transmission(q, kappa, K, L):
    """Closed formula for a strip with sharp contact edges."""
    k = np.sqrt(kappa**2 - q**2 + 1e-20 + 0j)
    sin_phi = q / K
    cos_phi = np.sqrt(1 - sin_phi**2)
    slope = (kappa - q * sin_phi) / cos_phi
    inverse = np.cos(k * L)**2 + slope**2 * (np.sin(k * L) / k)**2
    return 1 / inverse.real


def integrated_transmission(q, profile, K, L, steps=1000):
    """Fourth-order integration of the Dirac equation for kappa = profile(x)."""
    h = L / steps
    sin_phi = q / K
    cos_phi = np.sqrt(1 - sin_phi**2)
    start = np.array([np.ones_like(q) + 0j, -(cos_phi - 1j * sin_phi)])
    y = start.copy()

    def slope(x, s):
        kap = profile(x)
        return np.array([q * s[0] + 1j * kap * s[1],
                         1j * kap * s[0] - q * s[1]])

    for j in range(steps):
        x = j * h
        a = slope(x, y)
        b = slope(x + h / 2, y + h * a / 2)
        c = slope(x + h / 2, y + h * b / 2)
        d = slope(x + h, y + h * c)
        y = y + h * (a + 2 * b + 2 * c + d) / 6
    overlap = start[0].conj() * y[1] + start[1].conj() * y[0]
    return 1 / np.abs(overlap / (2 * cos_phi))**2


def fano(T):
    return 1 - np.sum(T**2) / np.sum(T)


def midpoints(top, number):
    return (np.arange(number) + 0.5) * top / number


# ---- Noise formula against exact evolution of a chain of free fermions ----
def chain_counts(time, energies, states, half):
    U = (states * np.exp(-1j * energies * time)) @ states.T
    A = U[half:, :half]
    C = A @ A.conj().T
    mean = np.trace(C).real
    return np.array([mean, mean - np.sum(np.abs(C)**2)])


half, weak_bond = 300, 0.6
H = -np.eye(2 * half, k=1) - np.eye(2 * half, k=-1)
H[half - 1, half] = H[half, half - 1] = -weak_bond
energies, states = np.linalg.eigh(H)
rates = (chain_counts(120, energies, states, half)
         - chain_counts(60, energies, states, half)) / 60


def bond_T(k):
    b2 = weak_bond**2
    return 4 * b2 * np.sin(k)**2 / (1 + b2**2 - 2 * b2 * np.cos(2 * k))


mean_rate = quad(lambda k: np.sin(k) * bond_T(k) / np.pi, 0, np.pi)[0]
var_rate = quad(lambda k: np.sin(k) * bond_T(k) * (1 - bond_T(k)) / np.pi,
                0, np.pi)[0]
assert abs(rates[0] / mean_rate - 1) < 0.02
# The remaining logarithmic growth of the variance sets this tolerance.
assert abs(rates[1] / var_rate - 1) < 0.04

# ---- Wide-strip moments and finite-width mode sums ----
moments = [quad(lambda u, p=p: np.cosh(u)**(-p), 0, 40)[0] for p in (2, 4, 6)]
assert np.allclose(moments, [1, 2 / 3, 8 / 15], atol=1e-8)


def neutral_modes(aspect):
    """Mode transmissions for infinitely doped contacts and infinite-mass edges.

    aspect = W/L. In a narrow strip the result depends on the type of edge.
    """
    number = int(30 * aspect / np.pi) + 10
    qL = (np.arange(number) + 0.5) * np.pi / aspect
    return 1 / np.cosh(qL)**2


for aspect in (0.5, 1.0, 2.0):
    m = np.arange(1, 40)
    y = np.pi * m * aspect
    poisson = aspect / np.pi * (1 + 2 * np.sum((-1.0)**m * y / np.sinh(y)))
    assert abs(neutral_modes(aspect).sum() / poisson - 1) < 1e-9
assert abs(fano(neutral_modes(10)) - 1 / 3) < 1e-6


# ---- Honeycomb lattice: transverse momentum leaves a dimer chain ----
def lattice_strip(cells, lead_energy, strip_energy, number=40000):
    dk = 2 * np.pi / np.sqrt(3) / number
    ky = (np.arange(number) + 0.5) * dk - np.pi / np.sqrt(3)
    hop = 2 * np.cos(np.sqrt(3) * ky / 2)
    B = lead_energy**2 + 1 - hop**2
    is_open = np.abs(B) < 2 * lead_energy
    hop, B = hop[is_open], B[is_open]
    sigma = (B - 1j * np.sqrt(4 * lead_energy**2 - B**2)) / (2 * lead_energy)
    green = 1 / (strip_energy - sigma)
    through = green.copy()
    for site in range(1, 2 * cells):
        bond = hop if site % 2 else 1.0
        self_energy = bond**2 * green
        if site == 2 * cells - 1:
            self_energy = self_energy + sigma
        green = 1 / (strip_energy - self_energy)
        through = through * bond * green
    T = (2 * sigma.imag)**2 * np.abs(through)**2
    conductivity = 2 * 1.5 * cells * T.sum() * dk / (2 * np.pi)
    return fano(T), conductivity


cells, lead_energy = 150, 0.2
lattice_F, lattice_sigma = lattice_strip(cells, lead_energy, 0.0)
assert abs(lattice_F - 1 / 3) < 0.01
assert abs(lattice_sigma / (4 / np.pi) - 1) < 0.02
lattice_doped_F, lattice_doped_sigma = lattice_strip(cells, lead_energy, 0.04)
K_lat, L_lat = lead_energy / 1.5, 1.5 * cells
T_lat = transmission(midpoints(K_lat, 8000), 0.04 / 1.5, K_lat, L_lat)
sigma_formula = 4 * L_lat * T_lat.mean() * K_lat / np.pi
assert abs(lattice_doped_F - fano(T_lat)) < 0.015
assert abs(lattice_doped_sigma / sigma_formula - 1) < 0.03

# ---- Doped ballistic limit: phase-averaged noise 1/8 ----
theta = midpoints(np.pi / 2, 20000)
sum_T = sum_T2 = 0.0
phases = 200 + midpoints(2 * np.pi, 40)
for phase in phases:
    T = transmission(phase * np.sin(theta), phase, np.inf, 1.0)
    sum_T += np.mean(T * np.cos(theta)) * np.pi / 2 / len(phases)
    sum_T2 += np.mean(T**2 * np.cos(theta)) * np.pi / 2 / len(phases)
doped_limit_F = 1 - sum_T2 / sum_T
assert abs(sum_T - np.pi / 4) < 0.004
assert abs(doped_limit_F - 1 / 8) < 0.004

# ---- Diffusive conductor: many random scatterers in series ----
rng = np.random.default_rng(7)


def random_unitary(n):
    Z = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    Q, R = np.linalg.qr(Z)
    d = np.diag(R)
    return Q * (d / np.abs(d))


channels, slices, gamma, samples = 80, 40, 0.8, 24
t0, r0 = np.sqrt(gamma), 1j * np.sqrt(1 - gamma)
identity = np.eye(channels)
diffusive_T = []
for sample in range(samples):
    t, r = t0 * identity + 0j, r0 * identity
    for j in range(slices - 1):
        U, V = random_unitary(channels), random_unitary(channels)
        loop = U @ r @ V
        both = np.linalg.solve(identity - r0 * loop, np.hstack([U @ t, loop]))
        t = t0 * both[:, :channels]
        r = r0 * identity + t0**2 * both[:, channels:]
    assert np.allclose(t @ t.conj().T + r @ r.conj().T, identity, atol=1e-9)
    diffusive_T.append(np.linalg.svd(t, compute_uv=False)**2)
diffusive_T = np.concatenate(diffusive_T)
diffusive_g = diffusive_T.sum() / samples
ohmic_g = channels / (1 + slices * (1 - gamma) / gamma)
diffusive_F = fano(diffusive_T)
diffusive_third = np.sum(diffusive_T**3) / diffusive_T.sum()
diffusive_open = np.sum(diffusive_T > 0.5) / diffusive_T.sum()
ballistic_open = np.arccosh(np.sqrt(2))
# Tolerances allow for sample fluctuations and the finite number of scatterers.
assert abs(diffusive_g / ohmic_g - 1) < 0.04
assert abs(diffusive_F - 1 / 3) < 0.02
assert abs(diffusive_third - 8 / 15) < 0.03
assert abs(diffusive_open - ballistic_open) < 0.06

# ---- Worked example: rough typical parameters of a clean graphene device ----
L, W, velocity, lead_eV = 100.0, 1000.0, 1.0e6, 0.3
temperature, bias = 4.2, 3.0e-3
hv = sc.hbar * velocity / sc.e * 1e9
K = lead_eV / hv
G_unit = 4 * sc.e**2 / sc.h
q_modes = (np.arange(int(K * W / np.pi - 0.5) + 1) + 0.5) * np.pi / W
q_modes = q_modes[q_modes < K]
T_ideal = neutral_modes(W / L)
T_modes = transmission(q_modes, 0.0, K, L)
G_ideal, G_real = G_unit * T_ideal.sum(), G_unit * T_modes.sum()
F_ideal, F_real = fano(T_ideal), fano(T_modes)
current = G_ideal * bias
noise = 2 * sc.e * current * F_ideal

q_test = midpoints(K, 300)
for kappa_test in (0.0, 0.03, -0.03):
    direct = integrated_transmission(q_test, lambda x: kappa_test, K, L)
    assert np.max(np.abs(direct - transmission(q_test, kappa_test, K, L))) < 1e-5

# Thermal and finite-bias noise with the energy dependence of T retained.
kT = sc.k * temperature / sc.e
E = np.linspace(-bias / 2 - 18 * kT, bias / 2 + 18 * kT, 601)
f_left = 1 / (1 + np.exp((E - bias / 2) / kT))
f_right = 1 / (1 + np.exp((E + bias / 2) / kT))
T_E = np.array([transmission(q_modes, e / hv, K, L) for e in E])
S1, S2 = T_E.sum(axis=1), (T_E**2).sum(axis=1)
dE = E[1] - E[0]
I_hot = G_unit * np.sum(S1 * (f_left - f_right)) * dE
S_hot = 2 * G_unit * sc.e * dE * np.sum(
    S1 * (f_left * (1 - f_left) + f_right * (1 - f_right))
    + (S1 - S2) * (f_left - f_right)**2)
thermal = 4 * sc.k * temperature * I_hot / bias
coth = 1 / np.tanh(bias / (2 * kT))
F_hot = (S_hot - thermal) / (2 * sc.e * I_hot * coth - thermal)
raw_hot = S_hot / (2 * sc.e * I_hot)


def kappa_from_density(n_cm2):
    return np.sqrt(np.pi * n_cm2 * 1e-14)


q_grid = midpoints(K, 8000)
density_rows = []
for n in (2e9, 1e10, 1e11, 1e12):
    kap = kappa_from_density(n)
    density_rows.append((n, kap * hv * 1e3,
                         fano(transmission(q_grid, kap, K, L)),
                         fano(transmission(q_grid, -kap, K, L))))
kap_high = kappa_from_density(1e12)
G_high = [G_unit * W * K / np.pi * transmission(q_grid, kap_high, K, x).mean()
          for x in (L, 2 * L)]
assert density_rows[-1][2] < 0.2
assert abs(G_high[1] / G_high[0] - 1) < 0.1

# Smooth contact edges: the contact doping is modelled with exponential tails.
# In real graphene it is weakly screened and decays as a power of distance.
tail = 5.0


def smooth_result(kappa_center, number):
    def profile(x):
        weight = np.exp(-x / tail) + np.exp(-(L - x) / tail)
        return kappa_center + (K - kappa_center) * weight
    T = integrated_transmission(midpoints(K, number), profile, K, L)
    return fano(T), G_unit * W * K / np.pi * T.mean()


smooth = {}
for name, kap in (("neutral", 0.0), ("same", kap_high), ("opposite", -kap_high)):
    smooth[name] = smooth_result(kap, 6000)
    coarse = smooth_result(kap, 3000)
    assert abs(smooth[name][0] - coarse[0]) < 0.01
assert smooth["same"][0] < 0.2
assert smooth["opposite"][0] > smooth["same"][0]

contact_ohm_um = 100.0
R_strip = 1 / G_ideal
R_series = 2 * contact_ohm_um / (W * 1e-3)
F_series = F_ideal * (R_strip / (R_strip + R_series))**2
mobility, n_mobility = 1e5, 1e11
free_path = (sc.hbar * kappa_from_density(n_mobility) * 1e9
             * mobility * 1e-4 / sc.e * 1e9)

# ---- Printed results ----
print(f"Strip length {L:.0f} nm, width {W:.0f} nm")
print(f"Velocity (rough) {velocity:.1e} m/s; hbar*v {hv:.4f} eV nm")
print(f"Contact Fermi energy (rough) {lead_eV:.2f} eV; K {K:.4f} 1/nm")
print(f"Contact parameter K*L {K * L:.2f} (dimensionless)")
print(f"Energy scale hbar*v/L {hv / L * 1e3:.3f} meV")
for n in range(5):
    print(f"Mode {n}: qL {(n + 0.5) * np.pi * L / W:.4f}, T {T_ideal[n]:.4f}")
print(f"Ideal sums: T {T_ideal.sum():.5f}, T^2 {np.sum(T_ideal**2):.5f}")
print(f"Ideal conductance {G_ideal * 1e3:.4f} mS")
print(f"Ideal Fano factor {F_ideal:.6f}")
print(f"Bias {bias * 1e3:.1f} mV; ideal current {current * 1e6:.4f} uA")
print(f"Ideal zero-temperature noise {noise:.4e} A^2/Hz")
for aspect in (0.5, 1, 2, 4, 10):
    print(f"W/L {aspect:g}, infinite-mass edges: ideal Fano factor {fano(neutral_modes(aspect)):.5f}")
print(f"Finite contact doping: F {F_real:.5f}, G {G_real * 1e3:.4f} mS")
print(f"Lattice check, neutral: F {lattice_F:.4f}, "
      f"conductivity {lattice_sigma:.4f} e^2/h")
print(f"Lattice check, doped: F {lattice_doped_F:.4f}; "
      f"formula {fano(T_lat):.4f}")
print(f"Chain noise/mean: evolved {rates[1] / rates[0]:.4f}, "
      f"formula {var_rate / mean_rate:.4f}")
print(f"Diffusive simulation: {channels} channels, {slices} scatterers, "
      f"{samples} samples")
print(f"Diffusive sum T {diffusive_g:.3f}; Ohmic value {ohmic_g:.3f}")
print(f"Diffusive Fano factor {diffusive_F:.4f}")
print(f"Sum T^3/sum T: diffusive {diffusive_third:.4f}, "
      f"ballistic {moments[2]:.4f}")
print(f"Count(T>0.5)/sum T: diffusive {diffusive_open:.4f}, "
      f"ballistic {ballistic_open:.4f}")
print(f"Highly doped ballistic limit: F {doped_limit_F:.4f}")
print("Sharp edges, wide-strip limit; same/opposite means doping sign relative to contacts")
for n, energy, same, opposite in density_rows:
    print(f"n {n:.0e} cm^-2, |E| {energy:.2f} meV: F same {same:.4f}, "
          f"opposite {opposite:.4f}")
print(f"At 1e12 cm^-2, same sign, wide-strip limit: G {G_high[0] * 1e3:.3f} mS; "
      f"G(2L)/G(L) {G_high[1] / G_high[0]:.4f}")
print(f"Smooth edges, wide-strip limit, tail (rough) {tail:.1f} nm, neutral: "
      f"F {smooth['neutral'][0]:.4f}, G {smooth['neutral'][1] * 1e3:.4f} mS")
print(f"Smooth edges, wide-strip limit, 1e12 cm^-2: F same {smooth['same'][0]:.4f}, "
      f"opposite {smooth['opposite'][0]:.4f}")
print(f"Temperature {temperature:.1f} K: kT {kT * 1e3:.4f} meV")
print(f"Thermal and bias smearing: raw S/(2eI) {raw_hot:.4f}, "
      f"extracted F {F_hot:.4f}")
print(f"At 300 K: kT/(hbar*v/L) {sc.k * 300 / sc.e / (hv / L):.3f}")
print(f"Contact resistance (rough) {contact_ohm_um:.0f} ohm um per contact")
print(f"Strip resistance {R_strip:.1f} ohm; series total {R_series:.1f} ohm")
print(f"Apparent F with noiseless series resistance {F_series:.4f}")
print(f"Mobility (rough) {mobility:.0e} cm2/Vs at {n_mobility:.0e} cm^-2: "
      f"mean free path {free_path:.1f} nm")
print("tests ok")
```

It prints:

```
Strip length 100 nm, width 1000 nm
Velocity (rough) 1.0e+06 m/s; hbar*v 0.6582 eV nm
Contact Fermi energy (rough) 0.30 eV; K 0.4558 1/nm
Contact parameter K*L 45.58 (dimensionless)
Energy scale hbar*v/L 6.582 meV
Mode 0: qL 0.1571, T 0.9757
Mode 1: qL 0.4712, T 0.8071
Mode 2: qL 0.7854, T 0.5699
Mode 3: qL 1.0996, T 0.3595
Mode 4: qL 1.4137, T 0.2110
Ideal sums: T 3.18310, T^2 2.12207
Ideal conductance 0.4933 mS
Ideal Fano factor 0.333333
Bias 3.0 mV; ideal current 1.4798 uA
Ideal zero-temperature noise 1.5806e-25 A^2/Hz
W/L 0.5, infinite-mass edges: ideal Fano factor 0.99256
W/L 1, infinite-mass edges: ideal Fano factor 0.84149
W/L 2, infinite-mass edges: ideal Fano factor 0.46268
W/L 4, infinite-mass edges: ideal Fano factor 0.33520
W/L 10, infinite-mass edges: ideal Fano factor 0.33333
Finite contact doping: F 0.33324, G 0.4931 mS
Lattice check, neutral: F 0.3336, conductivity 1.2683 e^2/h
Lattice check, doped: F 0.1180; formula 0.1177
Chain noise/mean: evolved 0.3047, formula 0.3047
Diffusive simulation: 80 channels, 40 scatterers, 24 samples
Diffusive sum T 7.239; Ohmic value 7.273
Diffusive Fano factor 0.3334
Sum T^3/sum T: diffusive 0.5343, ballistic 0.5333
Count(T>0.5)/sum T: diffusive 0.8577, ballistic 0.8814
Highly doped ballistic limit: F 0.1250
Sharp edges, wide-strip limit; same/opposite means doping sign relative to contacts
n 2e+09 cm^-2, |E| 5.22 meV: F same 0.3205, opposite 0.3236
n 1e+10 cm^-2, |E| 11.67 meV: F same 0.2686, opposite 0.2751
n 1e+11 cm^-2, |E| 36.89 meV: F same 0.1307, opposite 0.1662
n 1e+12 cm^-2, |E| 116.67 meV: F same 0.0851, opposite 0.1611
At 1e12 cm^-2, same sign, wide-strip limit: G 7.540 mS; G(2L)/G(L) 1.0005
Smooth edges, wide-strip limit, tail (rough) 5.0 nm, neutral: F 0.3273, G 0.6094 mS
Smooth edges, wide-strip limit, 1e12 cm^-2: F same 0.0080, opposite 0.2740
Temperature 4.2 K: kT 0.3619 meV
Thermal and bias smearing: raw S/(2eI) 0.4946, extracted F 0.3337
At 300 K: kT/(hbar*v/L) 3.928
Contact resistance (rough) 100 ohm um per contact
Strip resistance 2027.3 ohm; series total 200.0 ohm
Apparent F with noiseless series resistance 0.2762
Mobility (rough) 1e+05 cm2/Vs at 1e+11 cm^-2: mean free path 368.9 nm
tests ok
```
